# Inelastic X-ray scattering: the one-phonon cross-section in the adiabatic approximation

## Statement

A crystal of $N$ primitive cells scatters a photon from $(\mathbf k,\hat{\mathbf e}_i)$ to $(\mathbf k',\hat{\mathbf e}_f)$. Let $\mathbf Q=\mathbf k-\mathbf k'$, and let $\hbar\omega=\hbar c(k-k')$ be the energy given to the crystal. Under premises 1–5 below,

$$\frac{d^2\sigma}{d\Omega\,dE'}=r_e^2\,|\hat{\mathbf e}_i\cdot\hat{\mathbf e}_f^*|^2\,\frac{k'}{k}\,S(\mathbf Q,\omega),\qquad r_e=\frac{e^2}{4\pi\varepsilon_0 m_ec^2}, \tag{1}$$

and the one-phonon part of $S$ is

$$S_1=N\sum_s\frac{\hbar}{2\omega_{\mathbf qs}}\,|H_s(\mathbf Q)|^2\Big[(n_{\mathbf qs}+1)\,\delta(\hbar\omega-\hbar\omega_{\mathbf qs})+n_{\mathbf qs}\,\delta(\hbar\omega+\hbar\omega_{\mathbf qs})\Big], \tag{2}$$

$$H_s(\mathbf Q)=\sum_d\frac{f_d(\mathbf Q)\,e^{-W_d}}{\sqrt{m_d}}\;\mathbf Q\cdot\boldsymbol\epsilon_d^*(\mathbf qs)\;e^{i\mathbf G\cdot\mathbf d},\qquad \mathbf Q=\mathbf q+\mathbf G. \tag{3}$$

Here $\mathbf G$ is the reciprocal-lattice vector that brings $\mathbf q$ into the first Brillouin zone, $s$ labels the branches, and $n=1/(e^{\hbar\omega_{\mathbf qs}/k_BT}-1)$. The atom $d$ of a cell has mass $m_d$, mean position $\mathbf d$, form factor $f_d$ and Debye–Waller exponent $W_d$.

Two consequences hold for scattering angle $\phi$:

- If $\omega\ll ck$ and $\omega\ll cQ$, then $Q=2k\sin(\phi/2)$ to leading order, whatever the energy transfer.
- In symmetric transmission through a slab with attenuation coefficient $\mu$, the singly scattered intensity is largest at thickness $t=\cos(\phi/2)/\mu$, which tends to $1/\mu$ at small angles.

## Premises and conventions

1. **Thomson scattering.** The photon couples to the electrons through the $A^2$ term, taken in first order. The $\mathbf p\cdot\mathbf A$ term, spin terms and scattering by the nuclear charges are left out.
2. **Adiabatic electrons.** The states of the crystal are products $\Phi_0(\mathbf r;\mathbf R)\,\chi_v(\mathbf R)$. The electrons are in the ground state $\Phi_0$ for the momentary nuclear positions $\mathbf R$, before and after scattering.
3. **Rigid atomic densities.** The electron density is a sum of atomic densities $\rho_d$, each carried along by its nucleus.
4. **Harmonic lattice.** The nuclei vibrate harmonically about a stable periodic structure, in thermal equilibrium at temperature $T$. Periodic boundary conditions apply, $\mathbf Q$ lies on the mesh of allowed wavevectors, and $\mathbf Q$ is not a reciprocal-lattice vector.
5. **Single scattering.** Each detected photon has been scattered once.

SI units are used. $S$ refers to the whole crystal and has the dimension of an inverse energy. Phonon polarisation vectors obey $\sum_d|\boldsymbol\epsilon_d|^2=1$ and $\boldsymbol\epsilon_d(-\mathbf qs)=\boldsymbol\epsilon_d^*(\mathbf qs)$.

## Proof

### Step 1: the Thomson prefactor

The coupling is $\sum_j e^2A(\mathbf r_j)^2/2m_e$. In a normalisation volume $V$,

$$\mathbf A(\mathbf r)=\sum_{\mathbf k,\hat{\mathbf e}}\sqrt{\frac{\hbar}{2\varepsilon_0Vck}}\left(\hat{\mathbf e}\,a_{\mathbf k\hat{\mathbf e}}\,e^{i\mathbf k\cdot\mathbf r}+\text{h.c.}\right).$$

Two cross terms of $A^2$ remove the photon $\mathbf k$ and create $\mathbf k'$. They are equal, so the matrix element is

$$\frac{e^2}{2m_e}\cdot2\cdot\frac{\hbar}{2\varepsilon_0Vc\sqrt{kk'}}\,(\hat{\mathbf e}_i\cdot\hat{\mathbf e}_f^*)\sum_je^{i\mathbf Q\cdot\mathbf r_j}
=\frac{2\pi\hbar c\,r_e}{V\sqrt{kk'}}\,(\hat{\mathbf e}_i\cdot\hat{\mathbf e}_f^*)\sum_je^{i\mathbf Q\cdot\mathbf r_j}.$$

The number of final photon states per solid angle and energy is $Vk'^2/[(2\pi)^3\hbar c]$, and the incident flux is $c/V$. Fermi's golden rule, divided by the flux, gives the prefactor

$$\frac Vc\cdot\frac{2\pi}{\hbar}\left(\frac{2\pi\hbar c\,r_e}{V\sqrt{kk'}}\right)^2\frac{Vk'^2}{(2\pi)^3\hbar c}=r_e^2\,\frac{k'}{k}.$$

What remains is the squared matrix element of $\sum_je^{i\mathbf Q\cdot\mathbf r_j}$ between crystal states, with energy conservation.

### Step 2: the electrons follow the nuclei

By premise 2 the electronic coordinates are integrated out first, at fixed $\mathbf R$. This leaves the Fourier transform of the ground-state density. By premise 3 it is

$$\Big\langle\Phi_0\Big|\sum_je^{i\mathbf Q\cdot\mathbf r_j}\Big|\Phi_0\Big\rangle=\sum_{ld}f_d(\mathbf Q)\,e^{i\mathbf Q\cdot\mathbf R_{ld}}\equiv\varrho,\qquad f_d(\mathbf Q)=\int\rho_d(\mathbf r)\,e^{i\mathbf Q\cdot\mathbf r}\,d^3r,$$

where $l$ numbers the cells. The operator $\varrho$ acts on the nuclear coordinates alone. With thermal weights $p_v$,

$$S(\mathbf Q,\omega)=\sum_{vv'}p_v\,|\langle\chi_{v'}|\varrho|\chi_v\rangle|^2\,\delta(\hbar\omega-E_{v'}+E_v), \tag{4}$$

which proves (1).

The same $S$ serves neutrons. The pseudopotential $(2\pi\hbar^2/m_n)\sum_{ld}b_d\,\delta(\mathbf r-\mathbf R_{ld})$, with one scattering length $b_d$ for each sublattice, gives in the Born approximation $(k'/k)S$ with $b_d$ in place of $f_d$. Passing from neutrons to X-rays therefore means replacing $b_d$ by $f_d(\mathbf Q)$ and multiplying by $r_e^2|\hat{\mathbf e}_i\cdot\hat{\mathbf e}_f^*|^2$.

### Step 3: from matrix elements to a correlation function

Write the delta function in (4) as a time integral and absorb the phases $e^{i(E_{v'}-E_v)t/\hbar}$ into the Heisenberg operator $\varrho(t)$. The sum over $v'$ is then a sum over a complete set, so

$$S=\frac1{2\pi\hbar}\int_{-\infty}^{\infty}dt\,e^{-i\omega t}\,\langle\varrho^\dagger(0)\,\varrho(t)\rangle. \tag{5}$$

Put $\mathbf R_{ld}=\mathbf x_{ld}+\mathbf u_{ld}$ with $\mathbf x_{ld}=\mathbf l+\mathbf d$. For operators $A,B$ linear in the coordinates and momenta of a harmonic system in equilibrium, Bloch's theorem states

$$\langle e^Ae^B\rangle=\exp\left(\tfrac12\langle A^2\rangle+\tfrac12\langle B^2\rangle+\langle AB\rangle\right).$$

With $A=-i\mathbf Q\cdot\mathbf u_{l'd'}(0)$, $B=i\mathbf Q\cdot\mathbf u_{ld}(t)$ and $W_d=\tfrac12\langle(\mathbf Q\cdot\mathbf u_{ld})^2\rangle$,

$$\langle e^Ae^B\rangle=e^{-W_{d'}-W_d}\,\exp\langle\mathbf Q\cdot\mathbf u_{l'd'}(0)\;\mathbf Q\cdot\mathbf u_{ld}(t)\rangle.$$

Expand the last exponential. The constant term does not depend on time and gives elastic scattering. The linear term contains one phonon creation or annihilation and defines $S_1$.

### Step 4: the one-phonon term

The displacement is

$$\mathbf u_{ld}(t)=\sum_{\mathbf qs}\sqrt{\frac{\hbar}{2Nm_d\omega_{\mathbf qs}}}\left[\boldsymbol\epsilon_d\,a_{\mathbf qs}\,e^{i(\mathbf q\cdot\mathbf x_{ld}-\omega_{\mathbf qs}t)}+\text{h.c.}\right].$$

The nonzero thermal averages are $\langle aa^\dagger\rangle=n+1$ and $\langle a^\dagger a\rangle=n$ for equal modes. The first comes with $e^{+i\omega_{\mathbf qs}t}$, which (5) turns into $\delta(\hbar\omega-\hbar\omega_{\mathbf qs})$. The double sum over atoms factorises, so phonon creation contributes

$$\sum_{\mathbf qs}\frac{\hbar(n_{\mathbf qs}+1)}{2N\omega_{\mathbf qs}}\left|\sum_{ld}\frac{f_de^{-W_d}}{\sqrt{m_d}}\,\mathbf Q\cdot\boldsymbol\epsilon_d^*\,e^{i(\mathbf Q-\mathbf q)\cdot\mathbf x_{ld}}\right|^2\delta(\hbar\omega-\hbar\omega_{\mathbf qs}).$$

The sum over cells is $N$ if $\mathbf Q-\mathbf q$ is a reciprocal-lattice vector $\mathbf G$, and zero otherwise. One $\mathbf q$ of the first zone survives for each branch. The factor $N^2/N=N$ remains, and the phase is $e^{i\mathbf G\cdot\mathbf d}$. This is the first term of (2).

Annihilation selects the mode $-\mathbf q$ instead. Since $\boldsymbol\epsilon_d(-\mathbf qs)=\boldsymbol\epsilon_d^*(\mathbf qs)$ and $\omega_{-\mathbf qs}=\omega_{\mathbf qs}$, it has the same $H_s$, with weight $n$ and $\delta(\hbar\omega+\hbar\omega_{\mathbf qs})$. This proves (2) and (3).

### Step 5: momentum transfer at fixed angle

The law of cosines, with $k'=k(1-\eta)$ and $\eta=\omega/ck$, gives

$$Q^2=k^2+k'^2-2kk'\cos\phi=4k^2(1-\eta)\sin^2\frac\phi2+k^2\eta^2. \tag{6}$$

If $|\eta|\ll1$ and $|\eta|\ll2\sin(\phi/2)$, the leading term is $Q=2k\sin(\phi/2)$. The second condition is $|\omega|\ll cQ$, and it excludes the forward direction. For a sound mode $\omega=v_sQ$ it reads $v_s\ll c$. To the same order $k'/k=1$, so an energy scan at fixed angle is a scan at fixed $Q$.

### Step 6: thickness of the specimen

Let the slab normal bisect the angle between $\mathbf k$ and $\mathbf k'$, and let $\mu$ be equal for both photon energies. A photon scattered at depth $z$ travels $z/\cos(\phi/2)$ before and $(t-z)/\cos(\phi/2)$ after the event. The total path is $\ell=t/\cos(\phi/2)$ for every $z$. With $n_c$ cells per volume, the probability of scattering into a small solid angle $\Delta\Omega$ is

$$P=n_c\,\frac{d\sigma_c}{d\Omega}\,\Delta\Omega\;\ell\,e^{-\mu\ell}, \tag{7}$$

where $d\sigma_c/d\Omega$ is the cross-section per cell. The derivative of $\ell e^{-\mu\ell}$ is $(1-\mu\ell)e^{-\mu\ell}$. It changes from positive to negative at $\ell=1/\mu$, so the maximum lies at $t=\cos(\phi/2)/\mu$, where $\ell e^{-\mu\ell}=1/(\mu\,\mathrm e)$ with $\mathrm e$ the base of natural logarithms.

## Sound modes at low Q

Let $\mathbf Q$ lie inside the first zone, so that $\mathbf G=0$ and $\mathbf q=\mathbf Q$. In the long-wave limit all atoms of a cell move together in an acoustic mode. Hence $\boldsymbol\epsilon_d/\sqrt{m_d}$ is the same for all $d$. With the cell mass $M=\sum_dm_d$, normalisation gives $\boldsymbol\epsilon_d=\sqrt{m_d/M}\,\hat{\boldsymbol\epsilon}$.

Along a direction with purely longitudinal and transverse modes, the transverse ones have $\mathbf Q\cdot\hat{\boldsymbol\epsilon}=0$ and drop out. For the longitudinal mode $|H|^2=Q^2F_0^2/M$ with $F_0=|\sum_df_de^{-W_d}|$. With $\omega=v_sQ$, integration of (2) over energy at fixed $Q$ gives the creation and annihilation strengths per cell,

$$I_+=F_0^2\,\frac{\hbar Q}{2Mv_s}\,(n+1),\qquad I_-=F_0^2\,\frac{\hbar Q}{2Mv_s}\,n. \tag{8}$$

Their ratio is $I_-/I_+=e^{-\hbar v_sQ/k_BT}$. Their sum contains $2n+1=\coth(\hbar v_sQ/2k_BT)$ and tends to $F_0^2k_BT/(Mv_s^2)$ when $k_BT\gg\hbar v_sQ$.

## Numerical illustration: a longitudinal sound mode in a model semiconductor

Take a model crystal with a face-centred cubic lattice and two silicon atoms per primitive cell, each of mass 28.09 amu. The assumed parameters are:

| Quantity | Assumed value |
|---|---|
| cubic lattice parameter $a$ | 0.54 nm |
| longitudinal sound speed $v_s$ along [100] | 8000 m/s |
| $f_de^{-W_d}$ of each atom | 13 |
| attenuation coefficient $\mu$ | 1 mm⁻¹ |
| detector solid angle $\Delta\Omega$ | 10⁻⁶ sr |
| incident photon rate | 10¹⁰ s⁻¹ |

Photons of 20 keV are scattered through $\phi=$ 1° with $\mathbf Q$ along [100], at 300 K. The incident polarisation is perpendicular to the scattering plane, and both final polarisations are detected. The two vectors $\hat{\mathbf e}_f$ and $\hat{\mathbf k}'$ form a complete set, so the polarisation factor sums to $1-|\hat{\mathbf e}_i\cdot\hat{\mathbf k}'|^2=1$.

**Kinematics.** The photon wavevector is $k=$ 101 nm⁻¹, hence $Q=2k\sin(\phi/2)=$ 1.77 nm⁻¹. This is below the zone boundary $2\pi/a=$ 11.6 nm⁻¹, as $\mathbf G=0$ requires. The phonon energy is $\hbar v_sQ=$ 9.31 meV, so $\eta=$ 4.66 × 10⁻⁷. Equation (6) with this $\eta$ changes $Q$ by less than one part in a million.

**Cross-section.** The occupation number is $n=$ 2.31. With $F_0=$ 26 and $M=2m_{\rm Si}$, equation (8) gives $I_+=$ 0.279 and $I_-=$ 0.195. Multiplication by $r_e^2$ yields, per cell,

- phonon creation: 2.22 × 10⁻³⁰ m²/sr,
- phonon annihilation: 1.55 × 10⁻³⁰ m²/sr.

**Thickness and count rate.** The optimum thickness is $t=\cos(\phi/2)/\mu=$ 1.00 mm. The lattice has $n_c=4/a^3=$ 2.54 × 10²² cells per cm³. By (7) at the optimum, the creation line of the model is detected at a rate of 0.207 s⁻¹, and the annihilation line at 0.145 s⁻¹.